\section*{Geometric magnetoresistance mobility}

\subsection*{Statement}

A field-effect transistor carries its current in a two-dimensional electron gas between source and drain. The contacts run along $y$ over the width $W$, the current is driven along $x$, and a steady magnetic flux density $B$ points along $z$, normal to the gas. If the spacing of the contacts is much smaller than $W$, the Hall field is shorted, and the channel resistance $R_{\mathrm{ch}}$ rises at low field as
\begin{equation}
\frac{R_{\mathrm{ch}}(B)-R_{\mathrm{ch}}(0)}{R_{\mathrm{ch}}(0)}=(\mu_{\mathrm{MR}}B)^2,
\qquad
\mu_{\mathrm{MR}}^2=\left(\frac{q}{m}\right)^2\frac{\langle\tau^3\rangle}{\langle\tau\rangle}.
\label{eq:main}
\end{equation}
Here $q>0$ is the elementary charge, $m$ the effective mass and $\tau(\varepsilon)$ the momentum relaxation time at kinetic energy $\varepsilon$. With the equilibrium occupation $f_0(\varepsilon)$ and $f_0'=df_0/d\varepsilon$, the average is
\begin{equation}
\langle h\rangle=\frac{\int_0^\infty h(\varepsilon)\,\varepsilon\,(-f_0')\,d\varepsilon}{\int_0^\infty \varepsilon\,(-f_0')\,d\varepsilon}.
\label{eq:avg}
\end{equation}
The effective (drift) mobility is $\mu_{\mathrm{eff}}=q\langle\tau\rangle/m$. For a nondegenerate gas with $\tau\propto\varepsilon^{s}$ and $s>-2/3$,
\begin{equation}
\frac{\mu_{\mathrm{MR}}}{\mu_{\mathrm{eff}}}=r(s)=\sqrt{\frac{\Gamma(2+3s)}{\Gamma(2+s)^3}}.
\label{eq:ratio}
\end{equation}

Let the total resistance $R_{\mathrm{tot}}$ consist of the channel, access regions of resistance $R_a$ and magnetoresistance mobility $\mu_a$, and a contact resistance $R_c$ that does not depend on $B$. The apparent mobility, defined by $\mu_{\mathrm{app}}^2B^2=\Delta R_{\mathrm{tot}}/R_{\mathrm{tot}}(0)$ with $\Delta R_{\mathrm{tot}}=R_{\mathrm{tot}}(B)-R_{\mathrm{tot}}(0)$, is then at low field
\begin{equation}
\mu_{\mathrm{app}}^2=\frac{R_{\mathrm{ch}}\,\mu_{\mathrm{MR}}^2+R_a\,\mu_a^2}{R_{\mathrm{ch}}+R_a+R_c},
\label{eq:series}
\end{equation}
with all resistances on the right taken at $B=0$. If the whole series resistance is independent of $B$, the term with $\mu_a$ is absent and the relative signal is diluted by the factor $R_{\mathrm{ch}}/R_{\mathrm{tot}}$.

\subsection*{Premises}

\begin{enumerate}
\item The electrons occupy one subband with an isotropic parabolic mass and twofold spin degeneracy. Their motion follows the classical Boltzmann equation with a relaxation time $\tau(\varepsilon)$.
\item The drain voltage is small, so the response is linear and the sheet density $n$ is uniform within each region. Neither $n$ nor $\tau$ depends on $B$.
\item The contact spacing is so much smaller than $W$ that the fields and currents are taken as independent of $y$; the two ends of the strip are disregarded.
\item Channel and access regions are each long compared with the mean free path, and their junctions add no resistance.
\end{enumerate}

\subsection*{Proof}

\paragraph{Step 1: the Hall field vanishes.}
A static electric field is free of curl, so $\partial_xE_y=\partial_yE_x$. The right side is zero by premise 3, and $E_y$ has the same value at every $x$. Each metal contact is an equipotential. The voltage drop across the contact resistance is independent of $y$, because $J_x$ is, so the edge of the electron gas is an equipotential too. There $E_y=0$, and hence $E_y=0$ throughout the channel and the access regions.

\paragraph{Step 2: the distribution function.}
Write the occupation as $f=f_0+f_1$ with $f_1$ linear in the electric field. For electrons of charge $-q$ and velocity $\mathbf v=\hbar\mathbf k/m$, the stationary Boltzmann equation of a uniform region is
\begin{equation}
-\frac{q}{\hbar}\,\mathbf E\cdot\nabla_{\mathbf k}f_0-\frac{q}{\hbar}\,(\mathbf v\times\mathbf B)\cdot\nabla_{\mathbf k}f_1=-\frac{f_1}{\tau}.
\label{eq:bte}
\end{equation}
The magnetic force does not act on $f_0$, since $\nabla_{\mathbf k}f_0=\hbar\mathbf v f_0'$ is perpendicular to $\mathbf v\times\mathbf B$. Try
\begin{equation}
f_1=(-f_0')\,\mathbf v\cdot\mathbf A(\varepsilon).
\end{equation}
When the gradient acts on a function of $\varepsilon$, it gives a vector along $\mathbf v$, which drops out of the magnetic term for the same reason. What remains is $\nabla_{\mathbf k}(\mathbf v\cdot\mathbf A)\to\hbar\mathbf A/m$. With $(\mathbf v\times\mathbf B)\cdot\mathbf A=\mathbf v\cdot(\mathbf B\times\mathbf A)$, equation \eqref{eq:bte} becomes a condition on the factor of $\mathbf v$:
\begin{equation}
\mathbf A=-q\tau\mathbf E+\frac{q\tau}{m}\,\mathbf B\times\mathbf A.
\end{equation}
Let $\omega=qB/m$. Since $\mathbf B\times\mathbf A=B(-A_y,A_x)$ and $E_y=0$, the components are
\begin{equation}
A_x=-q\tau E_x-\omega\tau A_y,\qquad A_y=\omega\tau A_x .
\end{equation}
Inserting the second into the first gives
\begin{equation}
A_x=-\frac{q\tau E_x}{1+\omega^2\tau^2}.
\label{eq:Ax}
\end{equation}

\paragraph{Step 3: the current.}
The sheet current density along $x$ is
\begin{equation}
J_x=-q\int\frac{2\,d^2k}{(2\pi)^2}\,v_xf_1 .
\end{equation}
Averaging over the direction of $\mathbf k$ turns $v_x^2$ into $v^2/2=\varepsilon/m$ and $v_xv_y$ into zero. The density of states is the constant $D=m/(\pi\hbar^2)$. Hence
\begin{equation}
J_x=\frac{q^2E_x}{m}\,D\int_0^\infty\varepsilon(-f_0')\,\frac{\tau}{1+\omega^2\tau^2}\,d\varepsilon .
\end{equation}
Integration by parts gives $D\int_0^\infty\varepsilon(-f_0')\,d\varepsilon=D\int_0^\infty f_0\,d\varepsilon=n$, because $\varepsilon f_0$ vanishes at both limits. With the average \eqref{eq:avg},
\begin{equation}
J_x=\frac{nq^2}{m}\left\langle\frac{\tau}{1+\omega^2\tau^2}\right\rangle E_x .
\label{eq:J}
\end{equation}
For a gate length $L$ the channel resistance is $R_{\mathrm{ch}}=E_xL/(J_xW)$. At $B=0$ this is
\begin{equation}
R_{\mathrm{ch}}(0)=\frac{L}{W\,q\,n\,\mu_{\mathrm{eff}}},\qquad \mu_{\mathrm{eff}}=\frac{q\langle\tau\rangle}{m}.
\label{eq:R0}
\end{equation}

\paragraph{Step 4: the low-field law.}
Equation \eqref{eq:J} gives $R_{\mathrm{ch}}(B)/R_{\mathrm{ch}}(0)=\langle\tau\rangle/\langle\tau/(1+\omega^2\tau^2)\rangle$. Subtract 1 and use
\begin{equation}
\tau-\frac{\tau}{1+\omega^2\tau^2}=\frac{\omega^2\tau^3}{1+\omega^2\tau^2}
\end{equation}
to obtain, at any $B$ within the premises,
\begin{equation}
\frac{\Delta R_{\mathrm{ch}}}{R_{\mathrm{ch}}(0)}=\omega^2\,
\frac{\left\langle \tau^3/(1+\omega^2\tau^2)\right\rangle}{\left\langle \tau/(1+\omega^2\tau^2)\right\rangle}.
\label{eq:full}
\end{equation}
As $\omega\to0$, both integrands grow monotonically towards $\tau^3$ and $\tau$. By the monotone convergence theorem the quotient tends to $\langle\tau^3\rangle/\langle\tau\rangle$, provided these averages are finite. With $\omega=qB/m$ this is \eqref{eq:main}.

The function $\tau^3$ is convex for $\tau\ge0$, so Jensen's inequality gives $\langle\tau^3\rangle\ge\langle\tau\rangle^3$ and therefore $\mu_{\mathrm{MR}}\ge\mu_{\mathrm{eff}}$. If $\tau$ does not depend on energy, the two mobilities coincide, and \eqref{eq:full} reduces to $(\mu_{\mathrm{eff}}B)^2$ at any $B$.

\paragraph{Step 5: power-law scattering.}
In a nondegenerate gas at temperature $T$, $-f_0'\propto e^{-\varepsilon/k_BT}$. Set $x=\varepsilon/k_BT$ and $\tau=\tau_0x^s$. Then
\begin{equation}
\langle\tau^j\rangle=\tau_0^j\,\frac{\int_0^\infty x^{1+js}e^{-x}\,dx}{\int_0^\infty x\,e^{-x}\,dx}=\tau_0^j\,\Gamma(2+js),
\end{equation}
which is finite for $2+js>0$; for $j=1$ and $j=3$ together this requires $s>-2/3$. Consequently
\begin{equation}
\frac{\mu_{\mathrm{MR}}^2}{\mu_{\mathrm{eff}}^2}=\frac{\langle\tau^3\rangle}{\langle\tau\rangle^3}=\frac{\Gamma(2+3s)}{\Gamma(2+s)^3},
\end{equation}
and the square root is \eqref{eq:ratio}. Some values are:

\begin{center}
\begin{tabular}{ccc}
$s$ & $r(s)^2$ & $r(s)$\\
\hline
$-1/2$ & $8/\pi$ & 1.60\\
$0$ & $1$ & 1\\
$1/2$ & $40/(9\pi)$ & 1.19\\
$1$ & $3$ & 1.73
\end{tabular}
\end{center}

\paragraph{Step 6: series resistance.}
Since nothing depends on $y$, continuity of the current gives $\partial_xJ_x=0$. The same current crosses every region, and the resistances add. Step 1 holds in the access regions as well, so they obey \eqref{eq:main} with their own mobility $\mu_a$:
\begin{equation}
\Delta R_{\mathrm{tot}}=B^2\left(R_{\mathrm{ch}}\mu_{\mathrm{MR}}^2+R_a\mu_a^2\right).
\end{equation}
Division by $B^2R_{\mathrm{tot}}(0)$ gives \eqref{eq:series}. Solved for the channel, it reads
\begin{equation}
\mu_{\mathrm{MR}}^2=\frac{R_{\mathrm{tot}}\,\mu_{\mathrm{app}}^2-R_a\,\mu_a^2}{R_{\mathrm{ch}}},
\label{eq:extract}
\end{equation}
and $\mu_{\mathrm{eff}}=\mu_{\mathrm{MR}}/r(s)$ follows if $s$ is known. This completes the proof.

\subsection*{Numerical illustration: AlGaN/GaN MOS-HEMT}

Consider a model AlGaN/GaN MOS-HEMT at 300 K and $B=$ 1 T, biased near threshold so that the gated gas is nondegenerate. All further parameters are assumed:

\begin{center}
\begin{tabular}{ll}
Gate length $L$ & 300 nm\\
Total length of the access regions & 1500 nm\\
Width $W$ & 100 $\mu$m\\
Effective mass $m$ & 0.2 electron masses\\
Sheet density $n$ under the gate & 0.001 nm$^{-2}$\\
Effective mobility $\mu_{\mathrm{eff}}$ under the gate & 1000 cm$^2$/(V\,s)\\
Scattering exponent $s$ under the gate & 0.5\\
Total access resistance $R_a$ & 8 $\Omega$\\
Access mobility $\mu_a$, energy-independent $\tau$ & 1500 cm$^2$/(V\,s)\\
Total contact resistance $R_c$ & 20 $\Omega$
\end{tabular}
\end{center}

\paragraph{Premises in the model.}
The contact spacing is 1.80 \% of the width. An electron with the speed $\sqrt{2k_BT/m}$ travels 24.2 nm in the time $\langle\tau\rangle=m\mu_{\mathrm{eff}}/q$, less than a tenth of the gate length. For Fermi--Dirac occupation, $n=Dk_BT\ln(1+z)$, where $z=e^{\eta}$ and $\eta$ is the Fermi energy above the subband edge in units of $k_BT$. Here $z=$ 0.0474. Evaluating \eqref{eq:avg} with the Fermi--Dirac function gives $r=$ 1.186, against 1.189 from \eqref{eq:ratio}.

\paragraph{Channel.}
Equation \eqref{eq:R0} gives $R_{\mathrm{ch}}(0)=$ 187 $\Omega$, and the total is $R_{\mathrm{tot}}(0)=$ 215 $\Omega$. The magnetoresistance mobility of the channel is $\mu_{\mathrm{MR}}=r\mu_{\mathrm{eff}}=$ 1189 cm$^2$/(V\,s), and the channel resistance rises by $(\mu_{\mathrm{MR}}B)^2=$ 1.41 \%.

\paragraph{Whole device.}
The dilution factor is $R_{\mathrm{ch}}/R_{\mathrm{tot}}=$ 0.870. With the contribution of the access regions, \eqref{eq:series} gives
\begin{equation}
\frac{\Delta R_{\mathrm{tot}}}{R_{\mathrm{tot}}(0)}=1.31\,\%,
\qquad
\mu_{\mathrm{app}}=1146\ \mathrm{cm^2/(V\,s)}.
\end{equation}
The apparent mobility lies below $\mu_{\mathrm{MR}}$ and above $\mu_{\mathrm{eff}}$.

\paragraph{Extraction.}
The full-field expression \eqref{eq:full} for the channel, combined with the same series elements, gives a relative rise of 1.31 \%. Treating this value as the reading, \eqref{eq:extract} followed by division by $r$ returns $\mu_{\mathrm{eff}}=$ 997 cm$^2$/(V\,s), which agrees with the assumed mobility within one percent.